# Why Tilt Slows Ion-Assisted Etching Less Than the Cosine: a numerical check

```python
"""Ion-assisted etch rate of a tilted surface.

Result under test: with isotropic radicals, collimated ions and a saturated
yield Y that does not depend on angle, the normal etch rate R obeys
    R(tilt)/R(0) = c (1 + rho) / (1 + rho c / g)  >  c,   c = cos(tilt),
where rho = nu Y J / (s G), J = ion flux across the beam, G = radical flux on
an open surface, s = sticking probability on bare sites, nu = radicals used per
etched atom, g = fraction of G reaching the tilted surface:
g = 1 (open) or g = (1 + c)/2 (facet beside a fully absorbing flat plane).
Coverage theta is the fraction of surface sites holding a radical.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def open_exposure(tilt):
    return 1.0


def shaded_exposure(tilt):
    return 0.5 * (1 + np.cos(tilt))


def ratio_formula(tilt, rho, exposure):
    c = np.cos(tilt)
    return c * (1 + rho) / (1 + rho * c / exposure(tilt))


def balance(tilt, rho, exposure, yield_factor=1.0, recombination=0.0,
            ion_oxygen=0.0, sputtering=0.0, spontaneous=0.0):
    """Solve the site balance numerically; fluxes are in units of s*G.
    Returns coverage and etched-atom flux (times nu)."""
    c, g = np.cos(tilt), exposure(tilt)

    def net_gain(theta):
        gain = (g + ion_oxygen * c) * (1 - theta)
        loss = (rho * yield_factor * c + recombination * g) * theta
        return gain - loss

    theta = brentq(net_gain, 0.0, 1.0, xtol=1e-15, rtol=1e-14)
    flux = (rho * yield_factor * c * theta + sputtering * c * (1 - theta)
            + spontaneous * g)
    return theta, flux


def solved_ratio(tilt, rho, exposure, yield_factor=1.0, **extras):
    tilted = balance(tilt, rho, exposure, yield_factor, **extras)[1]
    return tilted / balance(0.0, rho, exposure, **extras)[1]


# ---------- example inputs: rough typical values, carbon mask, Ar/O2 plasma
current_density = 2.0          # mA/cm2
ion_energy = 200.0             # eV
saturated_yield = 2.0          # C atoms per ion
sticking = 0.05
radicals_per_atom = 1.0        # product CO
oxygen_pressure = 1.0          # mTorr of O atoms
total_pressure = 5.0           # mTorr
gas_temperature = 500.0        # K
carbon_density = 2.0           # g/cm3
facet_size = 1.0               # micrometre

mass_O = 15.999 * const.atomic_mass
mass_Ar = 39.948 * const.atomic_mass
kT = const.k * gas_temperature
ion_flux = current_density * 1e-3 / const.e                      # 1/cm2/s
oxygen_density = oxygen_pressure * 1e-3 * const.torr / kT        # 1/m3
radical_flux = oxygen_density * np.sqrt(kT / (2 * np.pi * mass_O)) * 1e-4
atom_density = carbon_density * const.N_A / 12.011               # 1/cm3
rho = radicals_per_atom * saturated_yield * ion_flux / (sticking * radical_flux)
to_nm_min = 1e7 * 60                                             # from cm/s

# ---------- radical flux from the Maxwell distribution of normal velocity
thermal = np.sqrt(kT / mass_O)
moment = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(oxygen_density * thermal * moment * 1e-4 / radical_flux - 1) < 1e-8

# ---------- exposure factors by summing over arrival directions
m = 800
vertical = -1 + 2 * (np.arange(m) + 0.5) / m
azimuth = 2 * np.pi * (np.arange(m) + 0.5) / m
uz, phi = np.meshgrid(vertical, azimuth, indexing="ij")
ux = np.sqrt(1 - uz**2) * np.cos(phi)
solid_angle = 4 * np.pi / m**2
for degrees in (0, 20, 45, 60, 80):
    a = np.radians(degrees)
    arriving = np.maximum(0, ux * np.sin(a) + uz * np.cos(a))
    whole = arriving.sum() * solid_angle / np.pi
    sky = arriving[uz > 0].sum() * solid_angle / np.pi
    assert abs(whole - open_exposure(a)) < 5e-4
    assert abs(sky - shaded_exposure(a)) < 5e-4

# ---------- absolute rate by time integration, with two radicals per atom
site_density = 1.5e15
nu_test = 2.0
rho_test = nu_test * saturated_yield * ion_flux / (sticking * radical_flux)
for exposure in (open_exposure, shaded_exposure):
    for degrees in (0, 40, 75):
        a = np.radians(degrees)
        c, g = np.cos(a), exposure(a)

        def evolve(t, state):
            etched = saturated_yield * ion_flux * c * state[0]
            stuck = sticking * radical_flux * g * (1 - state[0])
            return [(stuck - nu_test * etched) / site_density,
                    etched / atom_density * 1e7]

        run = solve_ivp(evolve, (0, 6), [0, 0], t_eval=[5, 6],
                        method="LSODA", rtol=1e-9, atol=1e-11)
        speed = run.y[1, 1] - run.y[1, 0]                        # nm/s
        expected = (saturated_yield * ion_flux * c / atom_density * 1e7
                    / (1 + rho_test * c / g))
        assert abs(speed / expected - 1) < 1e-5

# ---------- ratio, inequality and fractional slope over a wide range
step = 1e-4
for exposure in (open_exposure, shaded_exposure):
    for r in np.logspace(-2, 2, 9):
        for degrees in range(5, 90, 10):
            a = np.radians(degrees)
            q = solved_ratio(a, r, exposure)
            assert abs(q - ratio_formula(a, r, exposure)) < 1e-10
            assert q > np.cos(a)
            slope = -(np.log(solved_ratio(a + step, r, exposure))
                      - np.log(solved_ratio(a - step, r, exposure))) / (2 * step)
            theta = balance(a, r, exposure)[0]
            supply_slope = 0 if exposure is open_exposure else np.tan(a / 2)
            predicted = theta * np.tan(a) + (1 - theta) * supply_slope
            assert abs(slope - predicted) < 1e-4 * max(1, predicted)
            assert slope < np.tan(a)

# ---------- controls and limits
for degrees in (20, 60, 80):
    a = np.radians(degrees)
    assert abs(solved_ratio(a, 3.0, np.cos) - np.cos(a)) < 1e-10
    for exposure in (open_exposure, shaded_exposure):
        assert abs(solved_ratio(a, 1e-6, exposure) - np.cos(a)) < 1e-5
        assert abs(solved_ratio(a, 1e6, exposure) - exposure(a)) < 1e-4

# ---------- small tilt and largest excess over the cosine
small = 0.02
loss_open = (1 - solved_ratio(small, rho, open_exposure)) / small**2
loss_shaded = (1 - solved_ratio(small, rho, shaded_exposure)) / small**2
assert abs(loss_open * 2 * (1 + rho) - 1) < 2e-3
assert abs(loss_shaded * 4 * (1 + rho) / (2 + rho) - 1) < 2e-3
best = minimize_scalar(lambda a: np.cos(a) - solved_ratio(a, rho, open_exposure),
                       bounds=(0.1, 1.5), method="bounded",
                       options={"xatol": 1e-8})
root = np.sqrt(1 + rho)
assert abs(best.x - np.arccos(1 / (1 + root))) < 1e-4
assert abs(-best.fun - (root - 1) / (root + 1)) < 1e-8
for shift, steeper in ((-0.1, False), (0.1, True)):
    a = best.x + shift
    drop = (solved_ratio(a - step, rho, open_exposure)
            - solved_ratio(a + step, rho, open_exposure)) / (2 * step)
    assert (drop > np.sin(a)) == steeper


# ---------- particle-by-particle simulation on a surface of discrete sites
def simulate(tilt, shaded, rng, events=900000, sites=1000):
    """Each ion strikes two random sites and clears those that are covered."""
    ion_rate = rho / 2                      # radical rate (sticking ones) is 1
    is_ion = rng.random(events) < ion_rate / (1 + ion_rate)
    ion_hits = rng.random(events) < np.cos(tilt)
    local_z = np.sqrt(rng.random(events))
    local_x = np.sqrt(1 - local_z**2) * np.cos(2 * np.pi * rng.random(events))
    height = local_z * np.cos(tilt) + local_x * np.sin(tilt)
    radical_hits = (height > 0) if shaded else np.ones(events, bool)
    hit = np.where(is_ion, ion_hits, radical_hits)
    start = events // 10
    index = np.nonzero(hit)[0]
    first = rng.integers(sites, size=len(index)).tolist()
    second = rng.integers(sites, size=len(index)).tolist()
    covered = [0] * sites
    removed = 0
    for when, ion, i, j in zip(index.tolist(), is_ion[index].tolist(),
                               first, second):
        if ion:
            count = covered[i]
            covered[i] = 0
            count += covered[j]
            covered[j] = 0
            if when >= start:
                removed += count
        else:
            covered[i] = 1
    return removed * (1 + ion_rate) / (events - start)


rng = np.random.default_rng(7)
sixty = np.radians(60)
flat_sim = simulate(0.0, False, rng)
open_sim = simulate(sixty, False, rng) / flat_sim
shaded_sim = simulate(sixty, True, rng) / flat_sim
assert abs(flat_sim / balance(0.0, rho, open_exposure)[1] - 1) < 0.015
assert abs(open_sim - ratio_formula(sixty, rho, open_exposure)) < 0.015
assert abs(shaded_sim - ratio_formula(sixty, rho, shaded_exposure)) < 0.015

# ---------- vertical recession: displace a tilted line along its normal
a, normal_step = sixty, 1.0
xs = np.array([-5.0, 5.0])
moved_x = xs - normal_step * np.sin(a)
moved_z = -xs * np.tan(a) - normal_step * np.cos(a)
vertical_drop = -np.interp(0.0, moved_x, moved_z)
assert abs(vertical_drop - normal_step / np.cos(a)) < 1e-10

# ---------- fall of the yield that would cancel the effect at 60 degrees
thresholds = []
for exposure in (open_exposure, shaded_exposure):
    y = brentq(lambda f: solved_ratio(sixty, rho, exposure, f) - 0.5, 0.1, 1.5)
    assert abs(y - 1 / (1 + rho * (1 - 0.5 / exposure(sixty)))) < 1e-8
    thresholds.append(y)

# ---------- neglected effects, all with rough sizes, shaded facet at 60 degrees
# (spontaneous etching acts on all arriving O and leaves the coverage unchanged)
unit = sticking * radical_flux
recombination_prob, molecular_ion_share = 0.01, 0.10
bare_yield, spontaneous_prob = 0.10, 1e-3
extras = {
    "O recombination, prob. 0.01": dict(recombination=recombination_prob / sticking),
    "10 % of ions are O2+": dict(ion_oxygen=2 * molecular_ion_share * ion_flux / unit),
    "bare sputtering, 0.10 C/ion": dict(sputtering=bare_yield * ion_flux / unit),
    "spontaneous etch, prob. 0.001": dict(spontaneous=spontaneous_prob / sticking),
    "yield 20 % lower at 60 deg": dict(yield_factor=0.8),
}
effects = {name: solved_ratio(sixty, rho, shaded_exposure, **kw)
           for name, kw in extras.items()}
assert min(effects.values()) > 0.5

# collisionless sheath thickness from the first integral of Poisson's equation
j_si = current_density * 10
strength = 4 * j_si / const.epsilon_0 * np.sqrt(mass_Ar / (2 * const.e))
sheath = quad(lambda v: v**-0.25 / np.sqrt(strength), 0, ion_energy)[0]
child_current = (4 * const.epsilon_0 / 9 * np.sqrt(2 * const.e / mass_Ar)
                 * ion_energy**1.5 / sheath**2)
assert abs(child_current / j_si - 1) < 1e-6
assert sheath > 100 * facet_size * 1e-6
gas_density = total_pressure * 1e-3 * const.torr / kT
ion_cross_section, gas_cross_section = 1e-18, 3e-19              # m2, rough
collided = 1 - np.exp(-gas_density * ion_cross_section * sheath)
radical_path = 1 / (np.sqrt(2) * gas_density * gas_cross_section)
transverse_energy = 0.1                                          # eV, rough
spread = np.sqrt(transverse_energy / (2 * ion_energy))
grazing = spread * moment

# ---------- printed numbers
print(f"Ion current density: {current_density:.1f} mA/cm2")
print(f"Ion energy: {ion_energy:.0f} eV")
print(f"Saturated yield: {saturated_yield:.1f} C/ion")
print(f"O sticking probability on bare sites: {sticking:.2f}")
print(f"O radicals per etched C: {radicals_per_atom:.0f}")
print(f"O partial pressure: {oxygen_pressure:.1f} mTorr")
print(f"Total pressure: {total_pressure:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Carbon density: {carbon_density:.1f} g/cm3")
print(f"Carbon atom density: {atom_density:.3e} cm^-3")
print(f"Ion flux J: {ion_flux:.3e} cm^-2 s^-1")
print(f"O density: {oxygen_density*1e-6:.3e} cm^-3")
print(f"O flux G: {radical_flux:.3e} cm^-2 s^-1")
print(f"Sticking O flux s*G: {unit:.3e} cm^-2 s^-1")
print(f"Demand/supply ratio rho: {rho:.3f}")
print("Columns: tilt (deg), cos, ratio open, ratio shaded,")
print("  coverage open, coverage shaded, rate open, rate shaded (nm/min)")
for degrees in (0, 30, 45, 60, 75):
    a = np.radians(degrees)
    row = [np.cos(a)]
    both = (open_exposure, shaded_exposure)
    row += [solved_ratio(a, rho, e) for e in both]
    row += [balance(a, rho, e)[0] for e in both]
    rates = [balance(a, rho, e)[1] * unit / radicals_per_atom
             / atom_density * to_nm_min for e in both]
    print(f"{degrees:3d} " + " ".join(f"{x:.3f}" for x in row)
          + " " + " ".join(f"{x:.1f}" for x in rates))
print(f"Site simulation, 60 deg, open: ratio {open_sim:.3f}")
print(f"Site simulation, 60 deg, shaded: ratio {shaded_sim:.3f}")
print(f"Largest excess over cosine, open: {-best.fun:.3f}")
print(f"Tilt of largest excess, open: {np.degrees(best.x):.1f} deg")
for name, e in (("open", open_exposure), ("shaded", shaded_exposure)):
    th = balance(sixty, rho, e)[0]
    print(f"Apparent yield at 60 deg, {name}: {saturated_yield*th:.3f} C/ion")
    gain = solved_ratio(sixty, rho, e) * vertical_drop
    print(f"Vertical speed at 60 deg / at 0, {name}: {gain:.3f}")
th0 = balance(0.0, rho, open_exposure)[0]
print(f"Apparent yield at 0 deg: {saturated_yield*th0:.3f} C/ion")
print(f"Share of arriving O that sticks at 0 deg: {100*sticking*(1-th0):.1f} %")
print(f"Yield factor cancelling effect, 60 deg, open: {thresholds[0]:.3f}")
print(f"Yield factor cancelling effect, 60 deg, shaded: {thresholds[1]:.3f}")
print("Shaded ratio at 60 deg with one neglected effect added:")
for name, value in effects.items():
    print(f"  {name}: {value:.3f}")
for factor in (3, 1 / 3):
    value = solved_ratio(sixty, rho / factor, shaded_exposure)
    print(f"  sticking {sticking*factor:.3f}: {value:.3f}")
print(f"Facet size: {facet_size:.1f} um")
print(f"Sheath thickness (Child law, no electrons, ions from rest): {sheath*1e3:.2f} mm")
print(f"Ions colliding in a sheath of this thickness: {100*collided:.0f} %")
print(f"O mean free path (partners of equal mass): {radical_path*1e3:.0f} mm")
print(f"Ion transverse energy (rough): {transverse_energy:.1f} eV")
print(f"Ion angular spread (rms, one axis): {np.degrees(spread):.2f} deg")
print(f"Ion flux left at 90 deg tilt: {100*grazing:.2f} % of J")
print("checks complete")
```

Printed output:

```
Ion current density: 2.0 mA/cm2
Ion energy: 200 eV
Saturated yield: 2.0 C/ion
O sticking probability on bare sites: 0.05
O radicals per etched C: 1
O partial pressure: 1.0 mTorr
Total pressure: 5.0 mTorr
Gas temperature: 500 K
Carbon density: 2.0 g/cm3
Carbon atom density: 1.003e+23 cm^-3
Ion flux J: 1.248e+16 cm^-2 s^-1
O density: 1.931e+13 cm^-3
O flux G: 3.927e+17 cm^-2 s^-1
Sticking O flux s*G: 1.964e+16 cm^-2 s^-1
Demand/supply ratio rho: 1.271
Columns: tilt (deg), cos, ratio open, ratio shaded,
  coverage open, coverage shaded, rate open, rate shaded (nm/min)
  0 1.000 1.000 1.000 0.440 0.440 65.8 65.8
 30 0.866 0.936 0.902 0.476 0.459 61.6 59.3
 45 0.707 0.846 0.782 0.527 0.487 55.6 51.4
 60 0.500 0.694 0.615 0.611 0.541 45.7 40.4
 75 0.259 0.442 0.386 0.752 0.657 29.1 25.4
Site simulation, 60 deg, open: ratio 0.694
Site simulation, 60 deg, shaded: ratio 0.613
Largest excess over cosine, open: 0.202
Tilt of largest excess, open: 66.5 deg
Apparent yield at 60 deg, open: 1.223 C/ion
Vertical speed at 60 deg / at 0, open: 1.389
Apparent yield at 60 deg, shaded: 1.083 C/ion
Vertical speed at 60 deg / at 0, shaded: 1.229
Apparent yield at 0 deg: 0.881 C/ion
Share of arriving O that sticks at 0 deg: 2.8 %
Yield factor cancelling effect, 60 deg, open: 0.611
Yield factor cancelling effect, 60 deg, shaded: 0.702
Shaded ratio at 60 deg with one neglected effect added:
  O recombination, prob. 0.01: 0.603
  10 % of ions are O2+: 0.597
  bare sputtering, 0.10 C/ion: 0.602
  spontaneous etch, prob. 0.001: 0.619
  yield 20 % lower at 60 deg: 0.541
  sticking 0.150: 0.555
  sticking 0.017: 0.679
Facet size: 1.0 um
Sheath thickness (Child law, no electrons, ions from rest): 1.11 mm
Ions colliding in a sheath of this thickness: 10 %
O mean free path (partners of equal mass): 24 mm
Ion transverse energy (rough): 0.1 eV
Ion angular spread (rms, one axis): 0.91 deg
Ion flux left at 90 deg tilt: 0.63 % of J
checks complete
```
